Dear colleague,

A static field of 50 MV/m at a copper cathode moves the threshold from above your photon energy to below it. The problem below works out what this does to the yield and to the transverse energy of the electrons.

\section*{Problem}

A flat Cu(100) cathode is illuminated at a wavelength $\lambda=266$ nm. A uniform field of magnitude $\mathcal E=50$ MV/m, normal to the surface, pulls electrons outwards. The cathode temperature is $T=300$ K, and the rms size of the emitting spot along $x$ is $\sigma_x=0.5$ mm. The zero-field work function is $\phi_0=4.73$ eV (compiled value for the (100) face, Patra 2017). The source states no temperature for it, and the exercise uses it at every temperature below.

Find
\begin{enumerate}
\item the lowered work function $\phi_S$ and the excess energy $h\nu-\phi_S$;
\item the ratio of the yield with the field to the yield at $\mathcal E=0$;
\item the mean transverse energy in both cases;
\item the normalised emittance in both cases;
\item the field $\mathcal E^*$ at which the threshold equals the photon energy, with the yield and transverse energy there;
\item the factor by which each yield grows when the cathode is heated to 400 K.
\end{enumerate}

\section*{Premises and conventions}

The elementary charge $e$ is positive, and $k$ is Boltzmann's constant. The yield $Y$ is the number of emitted electrons per incident photon. The model rests on five premises.
\begin{enumerate}
\item The conduction electrons are free, with mass $m$ equal to the electron mass in vacuum, and follow the Fermi--Dirac distribution. The Fermi energy $E_F$ is counted from the band bottom and exceeds $h\nu-\phi$.
\item An electron arriving at the surface absorbs one photon with a probability $\beta I$, where $I$ is the incident photon flux per area. The constant $\beta$, of unit m$^2$\,s, does not depend on the electron's energy, on $\mathcal E$ or on $T$.
\item The photon energy goes into the motion normal to the surface. The transverse momentum is conserved, also on crossing the surface.
\item An electron escapes if its normal energy then exceeds the barrier top, and stays inside otherwise.
\item The potential outside is that of the classical image force plus the uniform field.
\end{enumerate}

\section*{Solution}

\subsection*{The barrier}

At a distance $z$ outside the metal, the potential energy relative to the zero-field vacuum level is
\begin{equation}
U(z)=-\frac{e^2}{16\pi\varepsilon_0 z}-e\mathcal E z .
\end{equation}
Setting $U'(z)=0$ gives the position of the maximum, and inserting it gives the lowering:
\begin{equation}
z_m=\sqrt{\frac{e}{16\pi\varepsilon_0\mathcal E}},\qquad
\Delta\phi=-U(z_m)=2e\mathcal E z_m=\sqrt{\frac{e^3\mathcal E}{4\pi\varepsilon_0}} .
\label{eq:schottky}
\end{equation}
The barrier top lies at $z_m=2.68$ nm, and $\Delta\phi=0.2683$ eV. Hence
\begin{equation}
\phi_S=\phi_0-\Delta\phi=4.73\ \mathrm{eV}-0.2683\ \mathrm{eV}=4.4617\ \mathrm{eV}.
\end{equation}
The photon energy is
\begin{equation}
h\nu=\frac{hc}{\lambda}=\frac{1239.84\ \mathrm{eV\,nm}}{266\ \mathrm{nm}}=4.6611\ \mathrm{eV}.
\end{equation}
With the field, the excess energy is $h\nu-\phi_S=0.1994$ eV. Without it, the photon energy falls short of the work function by $\phi_0-h\nu=0.0689$ eV.

\subsection*{The yield}

Let $\phi$ stand for either work function. Let $E_z$ be an electron's normal kinetic energy inside the metal and $w=(p_x^2+p_y^2)/2m$ its transverse energy. Phase space holds $2/h^3$ states per unit volume, including spin. The flux towards the surface is therefore
\begin{equation}
dJ=\frac{2}{h^3}\,\frac{p_z}{m}\,f\,d^3p
=\frac{4\pi m}{h^3}\,\frac{dE_z\,dw}{1+\exp[(E_z+w-E_F)/kT]} ,
\label{eq:flux}
\end{equation}
because $p_z\,dp_z/m=dE_z$ and the transverse area element, integrated over angle, is $2\pi m\,dw$.

After absorption, the normal energy above the barrier top is $s=E_z+h\nu-E_F-\phi$, and escape requires $s>0$. The premise $E_F>h\nu-\phi$ puts the corresponding lower limit of $E_z$ inside the band. With $x=s/kT$, $y=w/kT$ and
\begin{equation}
\mu=\frac{h\nu-\phi}{kT},
\end{equation}
the yield becomes
\begin{equation}
Y=\beta\,\frac{4\pi m}{h^3}(kT)^2\int_0^\infty\!\!\int_0^\infty\frac{dx\,dy}{1+e^{x+y-\mu}} .
\label{eq:double}
\end{equation}
The integral over $y$ gives $\ln(1+e^{\mu-x})$, so that
\begin{equation}
Y=\beta\,\frac{4\pi m}{h^3}(kT)^2F(\mu),\qquad
F(\mu)=\int_0^\infty\ln\!\left(1+e^{\mu-x}\right)dx .
\label{eq:fowler}
\end{equation}
This is the Fowler--DuBridge law. For $\mu\le0$, expanding the logarithm and integrating term by term gives
\begin{equation}
F(\mu)=\sum_{n=1}^{\infty}(-1)^{n+1}\frac{e^{n\mu}}{n^2},\qquad F(0)=\frac{\pi^2}{12},
\label{eq:series}
\end{equation}
so $F\to e^{\mu}$ far below threshold.

For $\mu>0$, use $F'(\mu)=\ln(1+e^\mu)$. The derivative of $F(\mu)+F(-\mu)$ is then $\ln(1+e^\mu)-\ln(1+e^{-\mu})=\mu$. Integration from zero gives
\begin{equation}
F(\mu)=\frac{\mu^2}{2}+\frac{\pi^2}{6}-F(-\mu).
\label{eq:reflect}
\end{equation}
The last term vanishes as $e^{-\mu}$ for large $\mu$, which leaves $\mu^2/2+\pi^2/6$ far above threshold.

At 300 K, $kT=25.85$ meV. The two arguments are
\begin{equation}
\mu_S=\frac{199.4\ \mathrm{meV}}{25.85\ \mathrm{meV}}=7.71,\qquad
\mu_0=-\frac{68.9\ \mathrm{meV}}{25.85\ \mathrm{meV}}=-2.67 .
\end{equation}
Equation~\eqref{eq:reflect} gives $F(\mu_S)=31.39$, and the series~\eqref{eq:series} gives $F(\mu_0)=0.0683$. The prefactor in~\eqref{eq:fowler} is common to both cases, so
\begin{equation}
\frac{Y(\mathcal E)}{Y(0)}=\frac{F(\mu_S)}{F(\mu_0)}=459 .
\end{equation}

\subsection*{The transverse energy}

The mean of $w$ over the escaping electrons follows by weighting the integrand of~\eqref{eq:double} with $w=kT\,y$. Integrating over $x$ first gives
\begin{equation}
\langle w\rangle=kT\,\frac{G(\mu)}{F(\mu)},\qquad
G(\mu)=\int_0^\infty y\,\ln\!\left(1+e^{\mu-y}\right)dy .
\label{eq:mte}
\end{equation}
For $\mu\le0$ the same expansion yields
\begin{equation}
G(\mu)=\sum_{n=1}^{\infty}(-1)^{n+1}\frac{e^{n\mu}}{n^3} .
\label{eq:gseries}
\end{equation}
Integration by parts shows that $G'(\mu)=F(\mu)$. By~\eqref{eq:reflect}, the derivative of $G(\mu)-G(-\mu)$ is thus $\mu^2/2+\pi^2/6$, and
\begin{equation}
G(\mu)=\frac{\mu^3}{6}+\frac{\pi^2\mu}{6}+G(-\mu).
\label{eq:greflect}
\end{equation}

Both limits can now be read off. Far below threshold $G$ and $F$ both tend to $e^\mu$, and $\langle w\rangle\to kT$. Far above threshold, the ratio of the polynomials gives
\begin{equation}
\langle w\rangle\simeq\frac{h\nu-\phi}{3}+\frac{2\pi^2}{9}\,\frac{(kT)^2}{h\nu-\phi},
\label{eq:asym}
\end{equation}
whose first term is the zero-temperature value for $h\nu>\phi$.

With the field, $G(\mu_S)=89.15$, and
\begin{equation}
\langle w\rangle_S=25.85\ \mathrm{meV}\times\frac{89.15}{31.39}=73.4\ \mathrm{meV}.
\end{equation}
One third of the excess energy is 66.5 meV, and the thermal term in~\eqref{eq:asym} adds 7.35 meV. Their sum agrees with $\langle w\rangle_S$ to better than one percent. Without the field, \eqref{eq:mte} gives $\langle w\rangle_0=26.1$ meV, which lies within one percent of $kT$.

\subsection*{The emittance}

The normalised rms emittance is defined here as
\begin{equation}
\varepsilon_n=\frac{1}{mc}\sqrt{\langle x^2\rangle\langle p_x^2\rangle-\langle xp_x\rangle^2},
\end{equation}
with $x$ now the position on the cathode, measured from the spot centre. Emission is the same at every point of the spot, so $\langle xp_x\rangle=0$. The distribution is symmetric about the surface normal, so $\langle p_x^2\rangle=\langle p_x^2+p_y^2\rangle/2=m\langle w\rangle$. Therefore
\begin{equation}
\varepsilon_n=\sigma_x\sqrt{\frac{\langle w\rangle}{mc^2}} .
\label{eq:emit}
\end{equation}
With $mc^2=511$ keV and $\sigma_x=0.5$ mm, this is 190 nm with the field and 113 nm without it. The field multiplies the yield by 459 and the emittance by 1.68.

\subsection*{The field at threshold}

Setting $\Delta\phi=\phi_0-h\nu$ in~\eqref{eq:schottky} gives
\begin{equation}
\mathcal E^*=\frac{4\pi\varepsilon_0(\phi_0-h\nu)^2}{e^3}=3.30\ \mathrm{MV/m}.
\end{equation}
There $\mu=0$ and $F=\pi^2/12$. The series~\eqref{eq:gseries} gives $G(0)=3\zeta(3)/4$, where $\zeta$ is the Riemann zeta function, so
\begin{equation}
\langle w\rangle^*=\frac{9\,\zeta(3)}{\pi^2}\,kT=28.3\ \mathrm{meV}.
\end{equation}
The results at 300 K are:

\begin{center}
\begin{tabular}{ccccc}
\hline
Field (MV/m) & $\mu$ & $Y/Y(0)$ & $\langle w\rangle$ (meV) & $\varepsilon_n$ (nm)\\
\hline
0 & $-2.67$ & 1 & 26.1 & 113\\
3.30 & 0 & 12.0 & 28.3 & 118\\
50 & 7.71 & 459 & 73.4 & 190\\
\hline
\end{tabular}
\end{center}

\subsection*{Heating the cathode}

With $\phi_0$ and $\beta$ held fixed, \eqref{eq:fowler} gives the growth factor
\begin{equation}
\frac{Y(T')}{Y(T)}=\left(\frac{T'}{T}\right)^2\frac{F(\mu')}{F(\mu)},\qquad \mu'=\mu\,\frac{T}{T'} .
\label{eq:heat}
\end{equation}
For $T'=400$ K it is 1.04 with the field and 3.41 without it. The difference follows from~\eqref{eq:reflect}: above threshold, $(kT)^2F$ contains the term $(h\nu-\phi)^2/2$, which does not depend on temperature. Below threshold, the yield comes from the thermal tail of the distribution, whose weight $e^{\mu}$ rises on heating.

With best regards,

your colleague from theory